**Null-collision sampling compared with the physical free-flight law**

Candidates drawn at a constant rate $\nu_*\ge\nu(t)$ and accepted with probability $\nu(t)/\nu_*$ give flight times with density $\nu(t)\exp[-\Lambda(t)]$, where $\nu(t)$ is the real collision frequency along the orbit and $\Lambda(t)$ its time integral. The program asserts that the closed survival law of the example agrees with quadrature and with a product of many short survival steps. It builds the probabilities of $n$ null events by repeated convolution and asserts that they follow the derived formula and sum to the physical survival probability. It runs the algorithm for 400,000 flights per case and asserts agreement in distribution for two valid bounds and for a launch against the force. Further assertions cover the number of candidates, the choice of process and the fraction of electrons that never collide. Too low a bound and a restart after each null event are shown to give the different laws derived for them. The output shows a mean flight time of 2.809 ns by quadrature and 2.805 ns by sampling, with 3.17 candidates per flight for the tight bound and 9.53 for the tripled one.

## Check in Python

```python
# Result under test: candidates drawn at constant rate B and accepted with
# probability nu(t)/B, where nu(t) <= B, give the first real collision the
# density nu(t)*exp(-L(t)), with L(t) the time integral of nu along the orbit.
# Null candidates leave the orbit unchanged.
# Units: cm, ns, eV; rates in 1/ns. S = survival probability, T = flight time.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(20241)
samples = 400000

# Pressure roughly as in a capacitively coupled argon processing discharge;
# the cross section is a simple model and does not reproduce argon's values
pressure_mtorr = 100.0
gas_temperature = 300.0
field = 10.0                 # V/cm
start_energy = 2.0           # eV
sigma_peak = 1.5e-15         # cm^2
energy_peak = 12.0           # eV
excitation_threshold = 11.5  # eV, rough model value
excitation_share_limit = 0.3
pascal = pressure_mtorr * 1e-3 * const.torr
density = pascal / (const.k * gas_temperature) * 1e-6


def speed(energy):
    return np.sqrt(2 * const.e * energy / const.m_e) * 1e-7


def energy_of(velocity):
    return 0.5 * const.m_e * (velocity * 1e7)**2 / const.e


def collision_rate(energy):
    x = energy / energy_peak
    return density * sigma_peak * 2 * x / (1 + x * x) * speed(energy)


acceleration = const.e * field * 100 / const.m_e * 1e-16
start_speed = speed(start_energy)


def energy_at(t):
    return energy_of(start_speed + acceleration * t)


def rate_at(t):
    return collision_rate(energy_at(t))


def reversed_rate_at(t):
    return collision_rate(energy_of(-start_speed + acceleration * t))


exponent = density * sigma_peak * energy_peak / field
x_start = start_energy / energy_peak


def survival(t):
    x = energy_at(t) / energy_peak
    return ((1 + x_start**2) / (1 + x**2))**exponent


def excitation_share(energy):
    safe = np.maximum(energy, excitation_threshold)
    return excitation_share_limit * (1 - excitation_threshold / safe)


def run_null_method(bound, rate, count, restart=False, limit=np.inf):
    """Run the algorithm; an infinite time means no collision before limit."""
    times = np.zeros(count)
    candidates = np.zeros(count, dtype=int)
    marks = np.zeros(count)
    active = np.arange(count)
    while active.size:
        step = rng.exponential(1 / bound, active.size)
        times[active] = step if restart else times[active] + step
        candidates[active] += 1
        mark = rng.random(active.size) * bound
        marks[active] = mark
        late = times[active] > limit
        real = (mark < rate(times[active])) & ~late
        times[active[late]] = np.inf
        active = active[~(real | late)]
    return times, candidates, marks


def scaled_distance(times, cumulative):
    """Kolmogorov distance times sqrt(sample size)."""
    u = cumulative(np.sort(times))
    n = len(u)
    rank = np.arange(n)
    gap = max(np.max((rank + 1) / n - u), np.max(u - rank / n))
    return gap * math.sqrt(n)


ks_limit = 2.2   # chance of exceeding it is about 1e-4 for a true law
z_limit = 4.5    # standard errors allowed for sampled means
grid = np.linspace(0, 60, 60001)


def grid_survival(rates):
    return np.exp(-cumulative_trapezoid(rates, grid, initial=0))


def grid_cdf(surv):
    return lambda t: 1 - np.interp(t, grid, surv)


# Largest real rate: formula against numerical maximization
bound = density * sigma_peak * speed(energy_peak) * 3**0.75 / 2
peak = minimize_scalar(lambda e: -collision_rate(e), bounds=(1, 100),
                       method="bounded", options={"xatol": 1e-9})
assert abs(-peak.fun / bound - 1) < 1e-10
assert abs(peak.x / (math.sqrt(3) * energy_peak) - 1) < 1e-5

# Closed survival law against quadrature of the rate
for t in (1.0, 3.0, 8.0):
    integral = quad(rate_at, 0, t, epsabs=1e-12)[0]
    assert abs(math.exp(-integral) / survival(t) - 1) < 1e-8

# Physical law built from many short independent survival steps
check_time = 3.0
products = []
for steps in (2000, 4000):
    dt = check_time / steps
    mid = (np.arange(steps) + 0.5) * dt
    products.append(np.prod(1 - rate_at(mid) * dt))
step_errors = [abs(p - survival(check_time)) for p in products]
assert 1.95 < step_errors[0] / step_errors[1] < 2.05
assert abs(2 * products[1] - products[0] - survival(check_time)) < 1e-6

# Probability of exactly n null events and no real one, by convolution
points = 801
short = np.linspace(0, 5, points)
h = short[1] - short[0]
lag = np.maximum(short[:, None] - short[None, :], 0)
kernel = np.tril(np.exp(-bound * lag)) * h
kernel[:, 0] *= 0.5
kernel[np.arange(points), np.arange(points)] *= 0.5
kernel[0, 0] = 0
null_rate = bound - rate_at(short)
null_terms = [np.exp(-bound * short)]
for n in range(1, 36):
    null_terms.append(kernel @ (null_rate * null_terms[-1]))
null_mean = bound * short + np.log(survival(short))
for n in range(6):
    formula = np.exp(-bound * short) * null_mean**n / math.factorial(n)
    assert np.max(np.abs(null_terms[n] - formula)) < 1e-4
null_sum = np.sum(null_terms, axis=0)
assert np.max(np.abs(null_sum - survival(short))) < 1e-4
check_index = int(np.argmin(np.abs(short - check_time)))

# The algorithm itself, with the tight bound and with a looser one
true_surv = grid_survival(rate_at(grid))
mean_time = trapezoid(true_surv, grid)
tight = run_null_method(bound, rate_at, samples)
loose = run_null_method(3 * bound, rate_at, samples)
distances = []
for b, (times, counts, _) in ((bound, tight), (3 * bound, loose)):
    distances.append(scaled_distance(times, lambda t: 1 - survival(t)))
    assert distances[-1] < ks_limit
    count_error = np.std(counts) / math.sqrt(samples)
    assert abs(np.mean(counts) - b * mean_time) < z_limit * count_error
    time_error = np.std(times) / math.sqrt(samples)
    assert abs(np.mean(times) - mean_time) < z_limit * time_error

first_real = trapezoid(rate_at(grid) * np.exp(-bound * grid), grid)
sampled_first = np.mean(tight[1] == 1)
sigma = math.sqrt(first_real * (1 - first_real) / samples)
assert abs(sampled_first - first_real) < z_limit * sigma

# Median from the closed law against the sampled flights
x_median = math.sqrt((1 + x_start**2) * 2**(1 / exponent) - 1)
median_energy = x_median * energy_peak
median_time = (speed(median_energy) - start_speed) / acceleration
median_distance = (median_energy - start_energy) / field
sampled_above = np.mean(tight[0] > median_time)
assert abs(sampled_above - 0.5) < z_limit * 0.5 / math.sqrt(samples)

# Process choice by splitting the acceptance interval
end_energy = energy_at(tight[0])
excited = tight[2] < excitation_share(end_energy) * rate_at(tight[0])
excited_fraction = np.mean(excited)
excited_expected = trapezoid(
    excitation_share(energy_at(grid)) * rate_at(grid) * true_surv, grid)
sigma = math.sqrt(excited_expected * (1 - excited_expected) / samples)
assert abs(excited_fraction - excited_expected) < z_limit * sigma

# Launch against the force: the energy first falls, then rises
reverse_surv = grid_survival(reversed_rate_at(grid))
reverse_mean = trapezoid(reverse_surv, grid)
reverse_times = run_null_method(bound, reversed_rate_at, samples)[0]
reverse_distance = scaled_distance(reverse_times, grid_cdf(reverse_surv))
assert reverse_distance < ks_limit

# Fault 1: bound lower than the real rate on part of the orbit
low_bound = collision_rate(4.0)
low_times = run_null_method(low_bound, rate_at, samples)[0]
low_surv = grid_survival(np.minimum(rate_at(grid), low_bound))
assert scaled_distance(low_times, grid_cdf(low_surv)) < ks_limit
low_distance = scaled_distance(low_times, lambda t: 1 - survival(t))
assert low_distance > 10 * ks_limit
low_mean = trapezoid(low_surv, grid)

# Fault 2: return to the start of the flight after each null event
restart_times = run_null_method(bound, rate_at, samples, restart=True)[0]
restart_density = rate_at(grid) * np.exp(-bound * grid)
restart_density /= trapezoid(restart_density, grid)
restart_cdf = cumulative_trapezoid(restart_density, grid, initial=0)
assert scaled_distance(
    restart_times, lambda t: np.interp(t, grid, restart_cdf)) < ks_limit
restart_distance = scaled_distance(restart_times, lambda t: 1 - survival(t))
assert restart_distance > 10 * ks_limit
restart_mean = trapezoid(grid * restart_density, grid)

# A decaying rate with finite integral 1 leaves some electrons uncollided
escape_times = run_null_method(1.0, lambda t: np.exp(-t), samples,
                               limit=30.0)[0]
escape_fraction = np.mean(np.isinf(escape_times))
escape_expected = math.exp(-quad(lambda t: math.exp(-t), 0, np.inf)[0])
sigma = math.sqrt(escape_expected * (1 - escape_expected) / samples)
assert abs(escape_fraction - escape_expected) < z_limit * sigma

# Effects left out of the example
omega = 2 * math.pi * 13.56e-3   # rad/ns
rf_velocity = start_speed + acceleration / omega * np.sin(omega * grid)
rf_surv = grid_survival(collision_rate(energy_of(rf_velocity)))
rf_mean = trapezoid(rf_surv, grid)
hot_gas = 400.0
hot_surv = grid_survival(rate_at(grid) * gas_temperature / hot_gas)
hot_mean = trapezoid(hot_surv, grid)
argon_mass = 39.95 * const.atomic_mass
atom_speed = math.sqrt(3 * const.k * gas_temperature / argon_mass) * 1e-7
plasma_density = 1e10            # cm^-3, rough
plasma_temperature = 3.0         # eV, rough
b90 = const.e / (8 * math.pi * const.epsilon_0 * median_energy)
debye = math.sqrt(const.epsilon_0 * plasma_temperature
                  / (plasma_density * 1e6 * const.e))
coulomb_sigma = 4 * math.pi * b90**2 * math.log(debye / b90) * 1e4
coulomb_rate = plasma_density * coulomb_sigma * speed(median_energy)
coulomb_ratio = coulomb_rate / collision_rate(median_energy)
gap = 2.0                        # cm
gap_energy = start_energy + field * gap
gap_time = (speed(gap_energy) - start_speed) / acceleration

print(f"Pressure: {pressure_mtorr:.0f} mTorr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Gas density N: {density:.4e} cm^-3")
print(f"Field: {field:.1f} V/cm")
print(f"Reduced field E/N: {field / density / 1e-17:.1f} Td")
print(f"Peak cross section: {sigma_peak:.2e} cm^2")
print(f"Energy of cross-section peak: {energy_peak:.1f} eV")
print(f"Start energy: {start_energy:.1f} eV")
print(f"Start speed: {start_speed:.5f} cm/ns")
print(f"Acceleration: {acceleration:.6f} cm/ns^2")
print(f"Survival exponent a: {exponent:.4f} (no unit)")
print(f"Energy of largest real rate: {peak.x:.3f} eV")
print(f"Constant total rate (bound): {bound:.5f} 1/ns")
print(f"Real rate at start: {rate_at(0.0):.5f} 1/ns")
print(f"Median end energy: {median_energy:.4f} eV")
print(f"Median flight time: {median_time:.4f} ns")
print(f"Median flight distance: {median_distance:.4f} cm")
print(f"Mean flight time, quadrature: {mean_time:.4f} ns")
print(f"Mean flight time, sampled: {np.mean(tight[0]):.4f} ns")
print(f"Number of sampled flights per run: {samples}")
print(f"Time for the null-event table: {check_time:.1f} ns")
print(f"Integral M of null rate there: {null_mean[check_index]:.5f}")
for n in range(6):
    print(f"Survival with {n} null events: {null_terms[n][check_index]:.5f}")
print(f"Sum of all null-event terms: {null_sum[check_index]:.5f}")
print(f"Physical survival there: {survival(check_time):.5f}")
print(f"Scaled KS distance, tight bound: {distances[0]:.3f}")
print(f"Scaled KS distance, triple bound: {distances[1]:.3f}")
print(f"Scaled KS distance allowed: {ks_limit:.1f}")
print(f"Mean candidates, formula: {bound * mean_time:.4f}")
print(f"Mean candidates, sampled: {np.mean(tight[1]):.4f}")
print(f"Mean candidates, triple bound, sampled: {np.mean(loose[1]):.4f}")
print(f"First candidate real, formula: {first_real:.5f}")
print(f"First candidate real, sampled: {sampled_first:.5f}")
print(f"Excitation threshold: {excitation_threshold:.1f} eV")
print(f"Limit of excitation share: {excitation_share_limit:.1f}")
print(f"Flights ending in excitation, formula: {excited_expected:.3e}")
print(f"Flights ending in excitation, sampled: {excited_fraction:.3e}")
print(f"Too low bound (rate at 4 eV): {low_bound:.5f} 1/ns")
print(f"Mean time with too low bound: {low_mean:.4f} ns")
print(f"Mean time with faulty restart: {restart_mean:.4f} ns")
print(f"Mean time if start rate were kept: {1 / rate_at(0.0):.4f} ns")
print(f"Escape, decaying rate, formula: {escape_expected:.5f}")
print(f"Escape, decaying rate, sampled: {escape_fraction:.5f}")
print(f"Mean time, launch against force: {reverse_mean:.4f} ns")
print(f"Mean time, 13.56 MHz from field peak: {rf_mean:.4f} ns")
print(f"Mean time, gas at {hot_gas:.0f} K, same pressure: {hot_mean:.4f} ns")
print(f"Atom speed / electron start speed: {atom_speed / start_speed:.2e}")
print(f"Plasma density for Coulomb estimate: {plasma_density:.1e} cm^-3")
print(f"Electron temperature for it: {plasma_temperature:.1f} eV")
print(f"Coulomb / gas rate at median energy: {coulomb_ratio:.2e}")
print(f"Electrode gap: {gap:.1f} cm")
print(f"Chance to cross gap uncollided: {survival(gap_time):.2e}")
print("no test failed")
```

Running it gives:

```
Pressure: 100 mTorr
Gas temperature: 300 K
Gas density N: 3.2188e+15 cm^-3
Field: 10.0 V/cm
Reduced field E/N: 310.7 Td
Peak cross section: 1.50e-15 cm^2
Energy of cross-section peak: 12.0 eV
Start energy: 2.0 eV
Start speed: 0.08388 cm/ns
Acceleration: 0.017588 cm/ns^2
Survival exponent a: 5.7939 (no unit)
Energy of largest real rate: 20.785 eV
Constant total rate (bound): 1.13062 1/ns
Real rate at start: 0.13134 1/ns
Median end energy: 4.7758 eV
Median flight time: 2.6004 ns
Median flight distance: 0.2776 cm
Mean flight time, quadrature: 2.8088 ns
Mean flight time, sampled: 2.8054 ns
Number of sampled flights per run: 400000
Time for the null-event table: 3.0 ns
Integral M of null rate there: 2.51534
Survival with 0 null events: 0.03365
Survival with 1 null events: 0.08463
Survival with 2 null events: 0.10644
Survival with 3 null events: 0.08924
Survival with 4 null events: 0.05612
Survival with 5 null events: 0.02823
Sum of all null-event terms: 0.41623
Physical survival there: 0.41623
Scaled KS distance, tight bound: 0.759
Scaled KS distance, triple bound: 0.883
Scaled KS distance allowed: 2.2
Mean candidates, formula: 3.1756
Mean candidates, sampled: 3.1705
Mean candidates, triple bound, sampled: 9.5310
First candidate real, formula: 0.19653
First candidate real, sampled: 0.19764
Excitation threshold: 11.5 eV
Limit of excitation share: 0.3
Flights ending in excitation, formula: 1.110e-03
Flights ending in excitation, sampled: 1.165e-03
Too low bound (rate at 4 eV): 0.34363 1/ns
Mean time with too low bound: 3.4983 ns
Mean time with faulty restart: 1.3071 ns
Mean time if start rate were kept: 7.6136 ns
Escape, decaying rate, formula: 0.36788
Escape, decaying rate, sampled: 0.36883
Mean time, launch against force: 10.1940 ns
Mean time, 13.56 MHz from field peak: 2.8224 ns
Mean time, gas at 400 K, same pressure: 3.3343 ns
Atom speed / electron start speed: 5.16e-04
Plasma density for Coulomb estimate: 1.0e+10 cm^-3
Electron temperature for it: 3.0 eV
Coulomb / gas rate at median energy: 1.18e-04
Electrode gap: 2.0 cm
Chance to cross gap uncollided: 2.31e-04
no test failed
```
